**Hofstadter gap with intercepts 2 and 3: integers and Hall conductance**

A gap on the line ν = tφ + s, with ν = 2 at φ = 0 and ν = 3 at φ = 1, has t = 1, s = 2 and Hall conductance magnitude e²/h. Here ν is the number of electrons per moire cell over all flavours, and φ is the flux per cell in units of h/e. The program diagonalises a triangular two-orbital, two-flavour model, follows one gap by energy through 33 fluxes, and asserts that the counted densities give these intercepts. It separately asserts a total Hall integer of 1 from Berry fluxes at φ = 1/4, 1/2 and 3/4, and tests the Diophantine relation on eight gaps of one flavour at φ = 2/5. It also asserts that the gap at φ = 1/4 closes when the flavour splitting is removed. The output gives a Hall conductance of 38.74 μS and a model gap of 3.12 meV at φ = 1/4. The neglected Coulomb energy is estimated at 5.8 times that gap, so the gap energy is not a prediction for a real sample.

## Program and output

```python
"""
Result under test: a Hofstadter gap with nu = t*phi + s, nu(0)=2, nu(1)=3,
has t=1, s=2 and Hall conductance magnitude e^2/h.
nu: electrons per moire cell, all flavours; phi=p/q: flux per cell in h/e.
Model: triangular lattice, two orbitals (minibands), two flavours split by
an effective Zeeman energy. Energies are in meV. The Hall integer is found
from eigenvectors; the density slope is found separately by counting states.
"""
from math import gcd
import numpy as np
from scipy.constants import h, hbar, e, k, m_e, epsilon_0, physical_constants

period = 10e-9                  # m
area = np.sqrt(3) / 2 * period**2
full_field = h / (e * area)     # tesla, one flux quantum per cell
mu_b = physical_constants["Bohr magneton"][0] / e * 1e3   # meV/T
g_factor = 6.0
hop1, hop2, mixing, spacing = 0.5, 1.0, 0.5, 25.0
hop_matrix = -np.array([[hop1, mixing], [mixing, hop2]])
onsite = np.diag([0.0, spacing])


def hamiltonian(p, q, k1, k2):
    """One flavour; magnetic cell of q moire cells along the first axis."""
    phi = p / q
    forward = np.zeros((q, q), complex)
    for m in range(q):
        wrap = np.exp(-1j * k1) if m == q - 1 else 1.0
        diagonal_hop = np.exp(1j * (2 * np.pi * phi * (m + 0.5) - k2))
        forward[(m + 1) % q, m] += wrap * (1 + diagonal_hop)
        forward[m, m] += np.exp(1j * (2 * np.pi * phi * m - k2))
    lattice = forward + forward.conj().T
    return np.kron(lattice, hop_matrix) + np.kron(np.eye(q), onsite)


def mesh_hamiltonians(p, q, n):
    ks = 2 * np.pi * np.arange(n) / n
    return np.array([[hamiltonian(p, q, a, b) for b in ks] for a in ks])


def spectrum(p, q, n, g=g_factor):
    """Sorted levels of both flavours at every mesh point."""
    levels = np.linalg.eigvalsh(mesh_hamiltonians(p, q, n)).reshape(n * n, -1)
    half = 0.5 * g * mu_b * full_field * p / q
    return np.sort(np.concatenate([levels - half, levels + half], axis=1), axis=1)


def gap_after(levels, number):
    return levels[:, number].min() - levels[:, number - 1].max()


def chern(p, q, filled, n=32):
    """Gauge-invariant lattice sum of Berry fluxes for the filled subbands."""
    vectors = np.linalg.eigh(mesh_hamiltonians(p, q, n))[1][..., :filled]

    def link(axis):
        nxt = np.roll(vectors, -1, axis=axis)
        d = np.linalg.det(np.swapaxes(vectors.conj(), -1, -2) @ nxt)
        return d / abs(d)
    u1, u2 = link(0), link(1)
    loop = u1 * np.roll(u2, -1, axis=0) * np.roll(u1, -1, axis=1).conj() * u2.conj()
    value = np.angle(loop).sum() / (2 * np.pi)
    assert abs(value - round(value)) < 1e-7
    return int(round(value))


# Follow one gap by energy alone and count the states below it.
fluxes, densities, widths = [], [], []
mu = None
for j in range(8, 41):
    d = gcd(j, 48)
    p, q = j // d, 48 // d
    levels = spectrum(p, q, 12 if q <= 12 else 6)
    if mu is None:
        mu = levels[levels > spacing / 2].min() + 1.0
    counts = (levels < mu).sum(axis=1)
    assert counts.min() == counts.max(), "chemical potential left the gap"
    number = int(counts[0])
    lower, upper = levels[:, number - 1].max(), levels[:, number].min()
    assert upper - lower > 0.5
    mu = 0.5 * (lower + upper)
    fluxes.append(p / q)
    densities.append(number / q)
    widths.append(upper - lower)
slope, intercept = np.polyfit(fluxes, densities, 1)
residual = np.max(np.abs(np.polyval([slope, intercept], fluxes) - densities))
assert residual < 1e-9
assert abs(intercept - 2) < 1e-9 and abs(intercept + slope - 3) < 1e-9
s_int = int(round(intercept))
t_int = int(round(slope))

# Orientation: the lowest Landau level is counted as +1.
orientation = chern(1, 6, 1)
assert abs(orientation) == 1
hall_integers = []
for p, q in [(1, 4), (1, 2), (3, 4)]:
    majority = orientation * chern(p, q, q + p)
    minority = orientation * chern(p, q, q)
    assert majority == 1 and minority == 0
    hall_integers.append(majority + minority)
assert all(c == t_int for c in hall_integers)

# Diophantine relation on every well-open direct gap at another flux.
p, q = 2, 5
single = np.linalg.eigvalsh(mesh_hamiltonians(p, q, 40)).reshape(1600, -1)
tested = []
for r in range(1, 2 * q):
    if (single[:, r] - single[:, r - 1]).min() > 0.2:
        c = orientation * chern(p, q, r, 40)
        assert (r - p * c) % q == 0
        tested.append((r, c, (r - p * c) // q))
assert len(tested) >= 3

# Example at quarter flux, mesh shift, and control without flavour splitting.
p, q = 1, 4
number = 2 * q + p
gap = gap_after(spectrum(p, q, 24), number)
gap_fine = gap_after(spectrum(p, q, 48), number)
gap_unsplit = gap_after(spectrum(p, q, 24, g=0.0), number)
assert gap > 0.5 and abs(gap_fine - gap) < 0.02
assert gap_unsplit < 1e-8
pairs = [(t, (number - p * t) // q) for t in range(-7, 8)
         if (number - p * t) % q == 0]
assert (t_int, s_int) in pairs and len(pairs) > 1
gap_zero = gap_after(spectrum(0, 1, 48), 2)
gap_one = gap_after(spectrum(1, 1, 48), 3)
assert gap_zero > 0 and gap_one > 0

# Streda slope in SI units from two counted points, against the Berry result.
dn = (densities[-1] - densities[0]) / area
db = (fluxes[-1] - fluxes[0]) * full_field
sigma_streda = abs(e * dn / db)
sigma_hall = abs(hall_integers[0]) * e**2 / h
assert abs(sigma_streda / sigma_hall - 1) < 1e-9

# Sizes of effects outside the model, with rough typical inputs.
field = full_field * p / q
permittivity, temperature, mobility, mass = 8.0, 1.5, 5000.0, 0.6
coulomb = e / (4 * np.pi * epsilon_0 * permittivity * period) * 1e3
thermal = k * temperature / e * 1e3
lifetime = mobility * 1e-4 * mass * m_e / e
broadening = hbar / (2 * lifetime) / e * 1e3
field_spread = full_field * abs(1 / 1.01**2 - 1)

print(f"moire period: {period*1e9:.1f} nm")
print(f"moire cell area: {area*1e18:.2f} nm^2")
print(f"field at one flux quantum per cell: {full_field:.2f} T")
print(f"hopping, first miniband: {hop1:.2f} meV")
print(f"hopping, second miniband: {hop2:.2f} meV")
print(f"neighbour mixing of minibands: {mixing:.2f} meV")
print(f"orbital energy spacing: {spacing:.1f} meV")
print(f"effective g factor (rough): {g_factor:.1f}")
print(f"fluxes followed: {len(fluxes)}, from {fluxes[0]:.4f} to {fluxes[-1]:.4f} h/e")
print(f"smallest gap on the followed line: {min(widths):.2f} meV")
print(f"fitted density at zero flux: {intercept:.6f} electrons per cell")
print(f"fitted density at one flux quantum: {intercept+slope:.6f} electrons per cell")
print(f"largest residual of the line: {residual:.1e} electrons per cell")
print(f"Diophantine integers: t = {t_int}, s = {s_int}")
print(f"Hall integers from Berry flux at 1/4, 1/2, 3/4: {hall_integers}")
print(f"other gaps at flux 2/5, one flavour (r, t, s): {tested}")
print(f"model gap at zero flux, two electrons per cell (not the followed gap): {gap_zero:.2f} meV")
print(f"model gap at one flux quantum, three per cell (not the followed gap): {gap_one:.2f} meV")
print(f"example flux: {p/q:.2f} h/e per cell")
print(f"example field: {field:.2f} T")
print(f"example filling: {number/q:.2f} electrons per cell")
print(f"example density: {number/q/area*1e-4:.3e} cm^-2")
print(f"integer pairs (t, s) allowed there, |t| <= 7: {pairs}")
print(f"example gap: {gap:.3f} meV")
print(f"gap shift, mesh 24 to 48: {gap_fine-gap:.1e} meV")
print(f"flavour splitting there: {g_factor*mu_b*field:.2f} meV")
print(f"band-edge difference without splitting: {gap_unsplit:.4f} meV (no gap)")
print(f"Hall conductance magnitude: {sigma_hall*1e6:.4f} microsiemens")
print(f"same from density slope: {sigma_streda*1e6:.4f} microsiemens")
print(f"Hall resistance magnitude: {1/sigma_hall:.2f} ohm")
print(f"relative permittivity (rough): {permittivity:.1f}")
print(f"neglected Coulomb energy at one period: {coulomb:.1f} meV")
print(f"Coulomb energy over example gap: {coulomb/gap:.1f}")
print(f"temperature of use: {temperature:.1f} K")
print(f"thermal energy: {thermal:.3f} meV")
print(f"activation factor exp(-gap/2kT): {np.exp(-gap/(2*thermal)):.1e}")
print(f"mobility (rough): {mobility:.0f} cm^2/Vs; mass (rough): {mass:.1f} m_e")
print(f"hbar/(2 tau) from mobility (not the Landau-level width): {broadening:.3f} meV")
print(f"shift of full-flux field for 1% longer period: {field_spread:.2f} T")
print("checks complete")
```

Running it gives:

```
moire period: 10.0 nm
moire cell area: 86.60 nm^2
field at one flux quantum per cell: 47.75 T
hopping, first miniband: 0.50 meV
hopping, second miniband: 1.00 meV
neighbour mixing of minibands: 0.50 meV
orbital energy spacing: 25.0 meV
effective g factor (rough): 6.0
fluxes followed: 33, from 0.1667 to 0.8333 h/e
smallest gap on the followed line: 2.49 meV
fitted density at zero flux: 2.000000 electrons per cell
fitted density at one flux quantum: 3.000000 electrons per cell
largest residual of the line: 8.9e-16 electrons per cell
Diophantine integers: t = 1, s = 2
Hall integers from Berry flux at 1/4, 1/2, 3/4: [1, 1, 1]
other gaps at flux 2/5, one flavour (r, t, s): [(1, -2, 1), (2, 1, 0), (4, 2, 0), (5, 0, 1), (6, -2, 2), (7, 1, 1), (8, 4, 0), (9, 2, 1)]
model gap at zero flux, two electrons per cell (not the followed gap): 17.99 meV
model gap at one flux quantum, three per cell (not the followed gap): 7.36 meV
example flux: 0.25 h/e per cell
example field: 11.94 T
example filling: 2.25 electrons per cell
example density: 2.598e+12 cm^-2
integer pairs (t, s) allowed there, |t| <= 7: [(-7, 4), (-3, 3), (1, 2), (5, 1)]
example gap: 3.120 meV
gap shift, mesh 24 to 48: 0.0e+00 meV
flavour splitting there: 4.15 meV
band-edge difference without splitting: -0.0681 meV (no gap)
Hall conductance magnitude: 38.7405 microsiemens
same from density slope: 38.7405 microsiemens
Hall resistance magnitude: 25812.81 ohm
relative permittivity (rough): 8.0
neglected Coulomb energy at one period: 18.0 meV
Coulomb energy over example gap: 5.8
temperature of use: 1.5 K
thermal energy: 0.129 meV
activation factor exp(-gap/2kT): 5.7e-06
mobility (rough): 5000 cm^2/Vs; mass (rough): 0.6 m_e
hbar/(2 tau) from mobility (not the Landau-level width): 0.193 meV
shift of full-flux field for 1% longer period: 0.94 T
checks complete
```
